**p–d repulsion and the error of the common-anion rule**

A filled cation d level at $-\Delta$, coupled by $V$ to an anion p level at zero, raises the valence edge by $\delta=(\sqrt{\Delta^2+4V^2}-\Delta)/2$. For $\Delta=5$ eV and $V=1$ eV the output gives 0.1926 eV, which is the common-anion error when the partner has no p–d shift. The program asserts the root, its weak-coupling expansion, the d weight and the result for a separation given after mixing against matrix diagonalization, and the two sensitivities against finite differences. An eight-orbital matrix built from bond directions tests the tetrahedral coupling in zinc blende, the level pattern and the offset to a partner with a deeper d level. In rocksalt, where opposite neighbours are equivalent cations, the octahedral coupling vanishes at the zone centre, though it can survive elsewhere in the zone. Further assertions test the interface-dipole step by Coulomb integration, the energy equation with orbital overlap, and the spin–orbit edge shift. The output shows that a net transfer of 0.01 e per interface site gives a 0.40 eV step for the chosen geometry, larger than the p–d shift itself.

## Program and output

```python
"""Valence-edge shift from p-d repulsion and the common-anion-rule error.

Result under test: a filled d level at -gap_pd, coupled by v to a p level at 0,
raises the valence edge by
    shift = (sqrt(gap_pd**2 + 4*v**2) - gap_pd) / 2.
The common-anion rule predicts equal edges for two compounds with one anion;
its error from this mechanism is the difference of their shifts.
gap_pd : p-d separation before mixing (eV)
v      : coupling of normalized, symmetry-adapted p and d states (eV)
Energies are in eV and lengths in nm. Electrostatics uses Gaussian units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh


def edge_shift(gap_pd, v):
    return 2 * v**2 / (gap_pd + np.sqrt(gap_pd**2 + 4 * v**2))


def two_level(gap_pd, v):
    return np.linalg.eigh(np.array([[0.0, v], [v, -gap_pd]]))


# Real d orbitals as quadratic forms r.Q.r, all with trace(Q Q) = 3/2.
def d_forms():
    forms = []
    for i, j in ((1, 2), (0, 2), (0, 1)):
        q = np.zeros((3, 3))
        q[i, j] = q[j, i] = np.sqrt(3) / 2
        forms.append(q)
    forms.append(np.diag([-0.5, -0.5, 1.0]))
    forms.append(np.diag([np.sqrt(3) / 2, -np.sqrt(3) / 2, 0.0]))
    return forms


def zone_centre_coupling(directions, v_sigma, v_pi):
    """Sum p-d bond hoppings by projecting orbitals on each bond axis."""
    block = np.zeros((3, 5))
    for direction in directions:
        n = np.array(direction, float)
        n /= np.linalg.norm(n)
        for column, q in enumerate(d_forms()):
            along = n @ q @ n
            across = (2 / np.sqrt(3)) * (q @ n - n * along)
            block[:, column] += v_sigma * n * along + v_pi * across
    return block


def crystal_levels(gap_pd, block):
    h = np.zeros((8, 8))
    h[:3, 3:] = block
    h[3:, :3] = block.T
    h[3:, 3:] = -gap_pd * np.eye(5)
    return np.linalg.eigvalsh(h)


gap_pd, v = 5.0, 1.0
shift = edge_shift(gap_pd, v)
levels, states = two_level(gap_pd, v)

# Root, conserved sum, expansion and orbital weight.
assert abs(levels[1] - shift) < 1e-12
assert abs(levels[0] + gap_pd + shift) < 1e-12
second_order = v**2 / gap_pd
fourth_order = second_order - v**4 / gap_pd**3
assert 0 < levels[1] - fourth_order < 2 * v**6 / gap_pd**5
d_weight = shift**2 / (v**2 + shift**2)
assert abs(states[1, 1]**2 - d_weight) < 1e-12

# Sensitivities against finite differences of diagonalized levels.
step = 1e-4
slope_gap = (two_level(gap_pd + step, v)[0][1]
             - two_level(gap_pd - step, v)[0][1]) / (2 * step)
slope_v = (two_level(gap_pd, v + step)[0][1]
           - two_level(gap_pd, v - step)[0][1]) / (2 * step)
slope_v_formula = 2 * v / np.sqrt(gap_pd**2 + 4 * v**2)
assert abs(slope_gap + d_weight) < 1e-7
assert abs(slope_v - slope_v_formula) < 1e-7

# An empty d level above p pushes the p-like level down.
down_shift = two_level(-gap_pd, v)[0][0]
assert abs(down_shift + shift) < 1e-12

# Alternative reading: the quoted separation is the one after mixing.
mixed_gap = 5.0
shift_mixed = (mixed_gap - np.sqrt(mixed_gap**2 - 4 * v**2)) / 2
check = two_level(mixed_gap - 2 * shift_mixed, v)[0]
assert abs(check[1] - check[0] - mixed_gap) < 1e-12
assert abs(check[1] - shift_mixed) < 1e-12

# Bond hoppings that should give zone-centre coupling v in zinc blende.
pi_ratio = -0.45
v_sigma = v / (4 / 3 - 8 * pi_ratio / (3 * np.sqrt(3)))
v_pi = pi_ratio * v_sigma
tetra = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
octa = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
tetra_block = zone_centre_coupling(tetra, v_sigma, v_pi)
octa_block = zone_centre_coupling(octa, v_sigma, v_pi)
crystal = crystal_levels(gap_pd, tetra_block)
expected = [-gap_pd - shift] * 3 + [-gap_pd] * 2 + [shift] * 3
assert np.allclose(crystal, expected, atol=1e-11)
octa_coupling = np.linalg.norm(octa_block, 2)
assert octa_coupling < 1e-12

# Offset to a partner that also has a filled, but deeper, d level.
deep_gap = 15.0
deep_shift = edge_shift(deep_gap, v)
offset_deep = crystal[-1] - crystal_levels(deep_gap, tetra_block)[-1]
assert abs(offset_deep - (shift - deep_shift)) < 1e-11

# Interface dipole: direct Coulomb integration over two opposite sheets.
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
site_side, separation, net_charge = 0.3, 0.2, 0.01
density = net_charge / site_side**2
dipole_step = 4 * np.pi * e2 * density * separation
height = 1.0
near, far = height - separation / 2, height + separation / 2
integral = quad(lambda r: r / np.hypot(r, near) - r / np.hypot(r, far),
                0, np.inf, epsabs=1e-10, epsrel=1e-9)[0]
direct_step = 2 * (2 * np.pi * e2 * density * integral)
assert abs(direct_step / dipole_step - 1) < 1e-6
cancelling_charge = net_charge * shift / dipole_step

# Non-orthogonal orbitals; coupling is specified with the p energy as zero.
overlap = 0.05
h2 = np.array([[0.0, v], [v, -gap_pd]])
overlap_shifts = []
for s in (overlap, -overlap):
    root = eigh(h2, np.array([[1.0, s], [s, 1.0]]), eigvals_only=True)[1]
    assert abs(root * (root + gap_pd) - (v - root * s)**2) < 1e-11
    overlap_shifts.append(root)

# Spin-orbit splitting of a p shell: the edge rises by one third of it.
so_splitting = 0.03
so_shift = so_splitting / 3
orbital = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    orbital[a, b, c], orbital[a, c, b] = -1j, 1j
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                 [[1, 0], [0, -1]]]) / 2
ls = sum(np.kron(orbital[a], spin[a]) for a in range(3))
ls_levels = np.linalg.eigvalsh(ls)
scale = so_splitting / (ls_levels[-1] - ls_levels[0])
assert abs(scale * ls_levels[-1] - so_shift) < 1e-12

# Barriers at fixed gaps and the thermal scale.
channel_gap, insulator_gap, temperature = 3.5, 7.0, 300.0
electron_rule = insulator_gap - channel_gap
electron_corrected = insulator_gap - (shift + channel_gap)
thermal_energy = const.k * temperature / const.e
boltzmann = np.exp(-shift / thermal_energy)


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("p-d separation before mixing", gap_pd, digits=1)
show("p-d coupling", v, digits=1)
show("square root of gap^2 + 4 v^2", np.sqrt(gap_pd**2 + 4 * v**2))
show("upper level = valence-edge shift", levels[1])
show("lower level", levels[0])
show("common-anion error, d-free partner", shift)
show("same error", 1000 * shift, "meV", 1)
show("second-order estimate", second_order)
show("estimate through fourth order", fourth_order)
show("second-order overestimate", 100 * (second_order / shift - 1), "%", 1)
show("d weight of edge state", 100 * d_weight, "%", 2)
show("slope of shift with separation", slope_gap, "eV/eV")
show("slope of shift with coupling", slope_v, "eV/eV")
show("shift if 5 eV is the mixed separation", shift_mixed)
show("p-level shift for empty d 5 eV above", down_shift)
show("ratio of pi to sigma hopping", pi_ratio, "", 2)
show("sigma hopping per bond", v_sigma)
show("pi hopping per bond", v_pi)
show("top level of tetrahedral 8-orbital model", crystal[-1])
show("octahedral zone-centre coupling", abs(octa_coupling))
show("deep d separation in second partner", deep_gap, digits=1)
show("edge shift in second partner", deep_shift)
show("common-anion error, second partner", offset_deep)
show("channel gap", channel_gap, digits=1)
show("insulator gap", insulator_gap, digits=1)
show("electron barrier by common-anion rule", electron_rule, digits=2)
show("electron barrier with p-d shift", electron_corrected, digits=2)
show("hole barrier with p-d shift", shift, digits=2)
show("temperature", temperature, "K", 0)
show("thermal energy", thermal_energy)
print(f"Boltzmann factor for hole barrier: {boltzmann:.2e}")
show("shift for coupling 0.8 eV", edge_shift(gap_pd, 0.8 * v))
show("shift for coupling 1.2 eV", edge_shift(gap_pd, 1.2 * v))
show("shift for separation 7 eV", edge_shift(7.0, v))
show("overlap magnitude", overlap, "", 2)
show("shift, overlap of same sign as coupling", overlap_shifts[0])
show("shift, overlap of opposite sign", overlap_shifts[1])
show("assumed spin-orbit splitting", so_splitting, digits=2)
show("spin-orbit edge rise", so_shift)
show("interface site side", site_side, "nm", 1)
show("dipole charge separation", separation, "nm", 1)
show("net charge transfer per site", net_charge, "e", 2)
show("e squared in Gaussian units", e2, "eV nm")
show("interface dipole step", dipole_step)
show("charge per site that cancels shift", cancelling_charge, "e", 5)
print("ALL CHECKS PASSED")
```

Output:

```
p-d separation before mixing: 5.0 eV
p-d coupling: 1.0 eV
square root of gap^2 + 4 v^2: 5.3852 eV
upper level = valence-edge shift: 0.1926 eV
lower level: -5.1926 eV
common-anion error, d-free partner: 0.1926 eV
same error: 192.6 meV
second-order estimate: 0.2000 eV
estimate through fourth order: 0.1920 eV
second-order overestimate: 3.9 %
d weight of edge state: 3.58 %
slope of shift with separation: -0.0358 eV/eV
slope of shift with coupling: 0.3714 eV/eV
shift if 5 eV is the mixed separation: 0.2087 eV
p-level shift for empty d 5 eV above: -0.1926 eV
ratio of pi to sigma hopping: -0.45
sigma hopping per bond: 0.4935 eV
pi hopping per bond: -0.2221 eV
top level of tetrahedral 8-orbital model: 0.1926 eV
octahedral zone-centre coupling: 0.0000 eV
deep d separation in second partner: 15.0 eV
edge shift in second partner: 0.0664 eV
common-anion error, second partner: 0.1262 eV
channel gap: 3.5 eV
insulator gap: 7.0 eV
electron barrier by common-anion rule: 3.50 eV
electron barrier with p-d shift: 3.31 eV
hole barrier with p-d shift: 0.19 eV
temperature: 300 K
thermal energy: 0.0259 eV
Boltzmann factor for hole barrier: 5.82e-04
shift for coupling 0.8 eV: 0.1249 eV
shift for coupling 1.2 eV: 0.2731 eV
shift for separation 7 eV: 0.1401 eV
overlap magnitude: 0.05
shift, overlap of same sign as coupling: 0.1891 eV
shift, overlap of opposite sign: 0.1962 eV
assumed spin-orbit splitting: 0.03 eV
spin-orbit edge rise: 0.0100 eV
interface site side: 0.3 nm
dipole charge separation: 0.2 nm
net charge transfer per site: 0.01 e
e squared in Gaussian units: 1.4400 eV nm
interface dipole step: 0.4021 eV
charge per site that cancels shift: 0.00479 e
ALL CHECKS PASSED
```
